\section*{Compressible viscous leak through a long capillary}

\paragraph{Statement.}
An ideal gas at uniform temperature $T$ flows steadily through a capillary of radius $a$ and length $L$, from absolute pressure $p_1$ to $p_2<p_1$. The flow is laminar and fully developed, with no slip at the wall, negligible inertia and constant viscosity $\eta$. The $pV$ throughput, defined as pressure times volume flow at temperature $T$, is
\begin{equation}
Q=\frac{\pi a^4}{16\,\eta L}\left(p_1^2-p_2^2\right).
\label{eq:leak}
\end{equation}
Two cells joined at one interior pressure $p_m$ reproduce this result exactly, with
\begin{equation}
p_m=\sqrt{\frac{p_1^2+p_2^2}{2}} .
\label{eq:mid}
\end{equation}

\paragraph{Two-cell model.}
Divide the capillary into two cells of length $L/2$ and set $G=\pi a^4/(8\eta)$. Each cell carries the Hagen--Poiseuille volume flow, multiplied by the arithmetic mean of its end pressures:
\begin{equation}
\begin{aligned}
Q_1&=\frac{G}{L/2}\,\frac{p_1+p_m}{2}\,(p_1-p_m)=\frac{G}{L}\left(p_1^2-p_m^2\right),\\
Q_2&=\frac{G}{L/2}\,\frac{p_m+p_2}{2}\,(p_m-p_2)=\frac{G}{L}\left(p_m^2-p_2^2\right).
\end{aligned}
\label{eq:cells}
\end{equation}
In steady isothermal flow no gas accumulates at the node, so $Q_1=Q_2=Q$. Equating the two lines gives \eqref{eq:mid}. Adding them gives $2Q=G(p_1^2-p_2^2)/L$, which is \eqref{eq:leak}.

\paragraph{Comparison with the continuous capillary.}
Let $x$ run from the inlet to the outlet. The local Hagen--Poiseuille law gives
\begin{equation}
Q=-G\,p\,\frac{dp}{dx}.
\label{eq:local}
\end{equation}
The mass flow is $mQ/(k_BT)$ for molecular mass $m$, so $Q$ is independent of $x$. Integration from the inlet gives
\begin{equation}
p(x)^2=p_1^2-\left(p_1^2-p_2^2\right)\frac{x}{L}.
\label{eq:profile}
\end{equation}
Setting $x=L$ in the integrated law gives \eqref{eq:leak}, and $x=L/2$ in \eqref{eq:profile} gives \eqref{eq:mid}. The agreement is exact because, for cell end pressures $p_a$ and $p_b$,
\begin{equation}
\int_{p_b}^{p_a}p\,dp=\frac{p_a+p_b}{2}\,(p_a-p_b),
\end{equation}
so the cell rule is the integral of \eqref{eq:local} over the cell.

\paragraph{Numbers for a valve seat.}
SF$_6$ at 200000 Pa absolute leaks to 100000 Pa through a channel of diameter 15 $\mu$m at 300 K. The channel length, 5 mm, and the viscosity, 1.5 × 10⁻⁵ Pa s, are assumed, so the following values belong to the model.

\begin{center}
\begin{tabular}{ll}
Interior pressure $p_m$ & 1.58 × 10⁵ Pa\\
Throughput $Q$ & 2.49 × 10⁻⁴ Pa m$^3$/s\\
Mass leak $mQ/(k_BT)$ & 1.46 × 10⁻⁸ kg/s
\end{tabular}
\end{center}

The mass leak uses $m=$ 146.05 amu. The interior pressure exceeds the arithmetic mean of the end pressures, 1.50 × 10⁵ Pa, because $p_m^2-(p_1+p_2)^2/4=(p_1-p_2)^2/4>0$.

\paragraph{Consequence.}
Holding the gas density at its inlet value replaces $p$ by $p_1$ in \eqref{eq:local} and gives $Q_{\mathrm{in}}=Gp_1(p_1-p_2)/L$. Hence
\begin{equation}
\frac{Q_{\mathrm{in}}}{Q}=\frac{2p_1}{p_1+p_2}>1 .
\end{equation}
For the valve seat this ratio is 1.33: the constant-density estimate overstates the leak. At fixed $a$, $L$ and $\eta$, the leak follows the difference of squared pressures, so doubling both end pressures multiplies $Q$ by four.